# Brownian Collision Rates of Equal and Unequal Slurry Particles: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Brownian collisions of unequal spheres, no interparticle forces.
Result under test: k(a1,a2) = (2 kT / 3 eta) (a1+a2)^2 / (a1 a2), hence
k(a1,a2)/k(a1,a1) = (1+q)^2/(4q), q = a2/a1, at equal partner number density.
a1, a2: radii; eta: viscosity; kT: thermal energy; D: diffusion coefficient;
R = a1+a2: centre distance at contact. Internal units: nm, eV, s.
The program also sizes effects that the force-free model leaves out.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.sparse.linalg import spsolve
from scipy.special import erfc

# ---------- inputs (rough typical values for TiO2 in water) ----------
a_small, a_big = 50.0, 1000.0          # nm
temperature = 298.15                   # K
eta_si = 0.89e-3                       # Pa s
density, density_water = 4200.0, 1000.0  # kg/m3
hamaker = 0.35                         # eV
zeta = 0.030                           # V
salt = 1.0e-3                          # mol/L, 1:1 salt
eps_r = 78.5
number_density = 1.0e8                 # partners per cm3
kT = const.k * temperature / const.e
eta = eta_si / const.e * 1e-27         # eV s / nm3


def diffusion(a):
    return kT / (6 * np.pi * eta * a)


def kernel(a, b):
    return 2 * kT / (3 * eta) * (a + b)**2 / (a * b)


# ---------- Stokes flow past a fixed sphere: equations and drag ----------
x, y, z, a = sp.symbols('x y z a', positive=True)
pos = sp.Matrix([x, y, z])
ez = sp.Matrix([0, 0, 1])
r = sp.sqrt(x**2 + y**2 + z**2)
flow = (ez - sp.Rational(3, 4) * a * (ez / r + z * pos / r**3)
        - a**3 / 4 * (ez / r**3 - 3 * z * pos / r**5))
pressure = -sp.Rational(3, 2) * a * z / r**3
grad = flow.jacobian(pos)
residuals = [grad.trace()]
for i in range(3):
    lap = sum(sp.diff(flow[i], s, 2) for s in pos)
    residuals.append(lap - sp.diff(pressure, pos[i]))
for expr in residuals:
    f = sp.lambdify((x, y, z, a), expr, 'numpy')
    for p in [(1.1, 0.7, 0.9), (-0.8, 1.5, 0.4), (0.3, -2.0, -1.2)]:
        assert abs(f(*p, 1.0)) < 1e-11
traction_z = (-pressure * pos + (grad + grad.T) * pos)[2] / r
traction = sp.lambdify((x, y, z, a), traction_z, 'numpy')
flow_fn = sp.lambdify((x, y, z, a), list(flow), 'numpy')
mu, wmu = leg.leggauss(12)
phi = np.arange(24) * 2 * np.pi / 24
M, PH = np.meshgrid(mu, phi, indexing='ij')
S = np.sqrt(1 - M**2)
drag_factor = []
for radius in (1.0, 2.5):
    pts = (radius * S * np.cos(PH), radius * S * np.sin(PH), radius * M)
    assert max(np.max(np.abs(u)) for u in flow_fn(*pts, radius)) < 1e-12
    force = radius**2 * np.sum(wmu[:, None] * traction(*pts, radius)) * 2 * np.pi / 24
    drag_factor.append(force / radius)
assert np.allclose(drag_factor, 6 * np.pi, rtol=1e-10)
far = 300.0
assert abs((1 - flow_fn(0.0, 0.0, far, 1.0)[2]) * far - 1.5) < 1e-4

# ---------- Einstein relation from hops obeying detailed balance ----------
bias = 1e-5                            # force * hop length / kT
heat_bath = (1 / (1 + np.exp(-bias)), 1 / (1 + np.exp(bias)))
metropolis = (0.5, 0.5 * np.exp(-bias))
for right, left in (heat_bath, metropolis):
    assert abs(np.log(right / left) - bias) < 1e-10
    mobility_times_kT = (right - left) / bias
    free_diffusion = 0.5               # unit hops, half the mean square per step
    assert abs(mobility_times_kT / free_diffusion - 1) < 1e-4

# ---------- two separately moving spheres: does D1 + D2 govern contact? ----------
rng = np.random.default_rng(7)


def simulated_contact(d1, d2, start, duration, pairs=20000, steps=300):
    dt = duration / steps
    p1 = np.zeros((pairs, 3))
    p2 = np.zeros((pairs, 3))
    p2[:, 0] = start
    for _ in range(steps):
        n1 = p1 + np.sqrt(2 * d1 * dt) * rng.standard_normal(p1.shape)
        n2 = p2 + np.sqrt(2 * d2 * dt) * rng.standard_normal(p2.shape)
        variance = np.var((n2 - n1) - (p2 - p1))   # measured, not assumed
        g0 = np.linalg.norm(p2 - p1, axis=1) - 1
        g1 = np.linalg.norm(n2 - n1, axis=1) - 1
        # chance of touching and leaving again within one step
        touch = np.exp(-2 * g0 * np.maximum(g1, 0) / variance)
        alive = rng.random(len(g1)) > touch
        p1, p2 = n1[alive], n2[alive]
    return 1 - len(p1) / pairs


for d1, d2 in ((0.5, 0.5), (1.0, 0.05)):
    expected = erfc(0.5 / np.sqrt(4 * (d1 + d2))) / 1.5
    # statistical error about 0.0035
    assert abs(simulated_contact(d1, d2, 1.5, 1.0) - expected) < 0.016


# ---------- finite-volume solution of radial diffusion to a sink ----------
def radial_cells(D, R, outer, cells):
    edges = np.geomspace(R, outer, cells + 1)
    nodes = np.concatenate(([R], (edges[1:] + edges[:-1]) / 2, [outer]))
    conductance = 4 * np.pi * D * edges**2 / np.diff(nodes)
    volume = 4 * np.pi / 3 * np.diff(edges**3)
    band = np.zeros((3, cells))
    band[1] = conductance[:-1] + conductance[1:]
    band[0, 1:] = -conductance[1:-1]
    band[2, :-1] = -conductance[1:-1]
    rhs = np.zeros(cells)
    rhs[-1] = conductance[-1]
    return conductance, volume, band, solve_banded((1, 1), band, rhs)


def steady_capture(a1, a2):
    D = kT / (drag_factor[0] * eta) * (1 / a1 + 1 / a2)
    g, _, _, c = radial_cells(D, a1 + a2, 1e7, 1200)
    return g[0] * c[0]


numeric_equal = steady_capture(a_small, a_small)
numeric_mixed = steady_capture(a_small, a_big)
k_equal, k_mixed = kernel(a_small, a_small), kernel(a_small, a_big)
q = a_big / a_small
ratio = (1 + q)**2 / (4 * q)
assert abs(numeric_equal / k_equal - 1) < 1e-3
assert abs(numeric_mixed / k_mixed - 1) < 1e-3
assert abs(numeric_mixed / numeric_equal / ratio - 1) < 1e-3
assert abs(steady_capture(a_big, a_big) / numeric_equal - 1) < 1e-3
scan = [steady_capture(a_small, a_small * s) for s in (0.5, 0.8, 1.25, 2.0)]
assert min(scan) > numeric_equal

g, vol, band, c_inf = radial_cells(1.0, 1.0, 500.0, 500)
root = np.sqrt(vol)
lam, vec = eigh_tridiagonal(band[1] / vol, band[0, 1:] / (root[1:] * root[:-1]))
amplitude = vec.T @ (root * (1 - c_inf))
for tau in (0.5, 5.0, 50.0):
    c = c_inf + vec @ (np.exp(-lam * tau) * amplitude) / root
    assert abs(g[0] * c[0] / (4 * np.pi) / (1 + 1 / np.sqrt(np.pi * tau)) - 1) < 3e-3


# ---------- forces: slowing factor W, rate = force-free rate / W ----------
def slowing(R, beta, v, gap_max):
    h = np.geomspace(1e-6, gap_max, 40001)
    return trapezoid(R * beta(h) * np.exp(v(h)) / (R + h)**2 * h, np.log(h))


def beta_test(h):
    return 1 + 0.5 / (h + 0.1)


def v_test(h):
    return 2 * np.exp(-h / 0.3)


shoot = solve_ivp(lambda s, c: beta_test(s - 1) / s**2 + v_test(s - 1) / 0.3 * c,
                  (1, 100), [0.0], method='LSODA', rtol=1e-9, atol=1e-11)
assert abs(shoot.y[0, -1] / slowing(1.0, beta_test, v_test, 99.0) - 1) < 1e-4


def attraction(h, a1, a2, A):
    p = h * (h + 2 * (a1 + a2))
    s = p + 4 * a1 * a2
    return -A / 6 * (2 * a1 * a2 / p + 2 * a1 * a2 / s + np.log(p / s))


def shell(s, r1=1.0, r2=3.0, d=5.0):
    # sphere 1 acting on the part of sphere 2 at distance s, 1/distance^6 law
    area = np.pi * s / d * (r2**2 - (d - s)**2)
    return area * 4 * np.pi * r1**3 / 3 / (s**2 - r1**2)**3


summed = -quad(shell, 2.0, 8.0, epsabs=1e-13)[0] / np.pi**2
assert abs(summed / attraction(1.0, 1.0, 3.0, 1.0) - 1) < 1e-7

squeeze = quad(lambda s: 6 * np.pi * s**3 / (0.1 + s**2 / 1.4)**3, 0, np.inf)[0]
assert abs(squeeze / (6 * np.pi * 0.7**2 / 0.1) - 1) < 1e-6


def plate_charge(gap, n=800):
    # linear screened potential between plates held at unit potential
    d = gap / n
    ab = np.ones((3, n - 1))
    ab[1] = -2 - d**2
    rhs = np.zeros(n - 1)
    rhs[0] = rhs[-1] = -1
    u = solve_banded((1, 1), ab, rhs)
    return (3 - 4 * u[0] + u[1]) / (2 * d)


nodes, weights = leg.leggauss(40)
gaps = 0.5 + (nodes + 1) * 12
energy = 12 * sum(w * (1 - plate_charge(s)) for w, s in zip(weights, gaps))
assert abs(energy / (2 * np.log(1 + np.exp(-0.5))) - 1) < 5e-3

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
ions = salt * const.N_A / 1e24                              # per nm3
debye = 1 / np.sqrt(8 * np.pi * coulomb / (eps_r * kT) * ions)


def reduced(a1, a2):
    return a1 * a2 / (a1 + a2)


def energy_pair(h, a1, a2, potential):
    repulsion = (eps_r * reduced(a1, a2) * potential**2 / coulomb
                 * np.log1p(np.exp(-h / debye)))
    return attraction(h, a1, a2, hamaker) + repulsion


def resistance(h, a1, a2):
    ar = reduced(a1, a2)
    return 1 + ar / h + 2 * ar / (h + a1 + a2)


def pair_slowing(a1, a2, potential):
    return slowing(a1 + a2, lambda h: resistance(h, a1, a2),
                   lambda h: energy_pair(h, a1, a2, potential) / kT, 1e7)


W_equal, W_mixed = (pair_slowing(a_small, b, 0.0) for b in (a_small, a_big))
Wc_equal, Wc_mixed = (pair_slowing(a_small, b, zeta) for b in (a_small, a_big))
ratio_forces = ratio * W_equal / W_mixed
ratio_charged = ratio * Wc_equal / Wc_mixed
gap_grid = np.geomspace(0.3, 300, 20001)
barrier_equal, barrier_mixed = (
    np.max(energy_pair(gap_grid, a_small, b, zeta)) for b in (a_small, a_big))
assert ratio_forces > ratio and ratio_charged < 1


def common_resistance(h):
    # widely used interpolation for equal spheres, an outside check
    u = h / a_small
    return (6 * u**2 + 13 * u + 2) / (6 * u**2 + 4 * u)


W_check = slowing(2 * a_small, common_resistance,
                  lambda h: energy_pair(h, a_small, a_small, 0.0) / kT, 1e7)
assert abs(W_equal / W_check - 1) < 0.2


# ---------- settling: convective diffusion to the large sphere ----------
def settling_gain(peclet, modes=20, n=400, outer=60.0):
    m, w = leg.leggauss(48)
    P = leg.legvander(m, modes - 1)
    dP = np.stack([leg.legval(m, leg.legder(row)) for row in np.eye(modes)], axis=1)
    ell = np.arange(modes)
    norm = (ell + 0.5)[:, None]
    A = norm * ((P.T * (w * m)) @ P)
    B = norm * ((P.T * (w * (1 - m**2))) @ dP)
    s = np.linspace(0, np.log(outer), n + 2)
    d = s[1]
    rad = np.exp(s[1:-1])
    radial = rad * (1 - 1.5 / rad + 0.5 / rad**3)
    polar = rad * (1 - 0.75 / rad - 0.25 / rad**3)
    D1 = sparse.diags([-1.0, 1.0], [-1, 1], shape=(n, n)) / (2 * d)
    D2 = sparse.diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(n, n)) / d**2
    edge = np.zeros(modes)
    edge[0] = -1.0                     # depletion at the absorbing surface
    flux = []
    for pe in (0.0, peclet):
        op = (sparse.kron(D2 + D1, sparse.identity(modes))
              - sparse.kron(sparse.identity(n), sparse.diags(ell * (ell + 1.0)))
              - pe * sparse.kron(sparse.diags(radial) @ D1, A)
              - pe * sparse.kron(sparse.diags(polar), B))
        b = np.zeros(n * modes)
        b[:modes] = ((1 / d**2 - 1 / (2 * d)) * edge
                     + pe * radial[0] / (2 * d) * (A @ edge))
        f = spsolve(op.tocsc(), -b)
        flux.append((3 + 4 * f[0] - f[modes]) / (2 * d))
    return flux[1] / flux[0]


# weak-flow law 1 + Pe/2; the next terms are of order Pe^2 log(Pe)
assert abs(settling_gain(0.2) - 1.1) < 0.03
D_small, D_big = diffusion(a_small), diffusion(a_big)
D_equal, D_mixed = 2 * D_small, D_small + D_big
R_equal, R_mixed = 2 * a_small, a_small + a_big
fall = [2 * (density - density_water) * const.g * (s * 1e-9)**2 / (9 * eta_si) * 1e9
        for s in (a_small, a_big)]     # nm/s
peclet = (fall[1] - fall[0]) * a_big / D_mixed
gain = settling_gain(peclet)

# ---------- shear: straight-line flux into the contact sphere ----------
m, w = leg.leggauss(200)
ang = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
inward = 0.5 * (np.sum(w * np.abs(m) * np.sqrt(1 - m**2))
                * np.mean(np.abs(np.cos(ang))) * 2 * np.pi)
assert abs(inward - 4 / 3) < 1e-3
shear_equal = k_equal / (4 / 3 * R_equal**3)
shear_mixed = k_mixed / (4 / 3 * R_mixed**3)
inertia = 2 * density * (a_big * 1e-9)**2 / (9 * eta_si)
wait_equal, wait_mixed = (R**2 / (np.pi * D * 0.1**2)
                          for R, D in ((R_equal, D_equal), (R_mixed, D_mixed)))

# ---------- output ----------
print(f"small radius: {a_small:.0f} nm; large radius: {a_big:.0f} nm")
print(f"temperature: {temperature:.2f} K; kT: {kT:.5f} eV")
print(f"viscosity (rough): {eta_si*1e3:.2f} mPa s")
print(f"size ratio q: {q:.0f}")
print(f"D of small sphere: {D_small*1e-14:.3e} cm2/s")
print(f"D of large sphere: {D_big*1e-14:.3e} cm2/s")
print(f"relative D, equal pair: {D_equal*1e-14:.3e} cm2/s")
print(f"relative D, mixed pair: {D_mixed*1e-14:.3e} cm2/s")
print(f"contact distance, equal / mixed: {R_equal:.0f} / {R_mixed:.0f} nm")
print(f"rate constant, equal pair: {k_equal*1e-21:.3e} cm3/s")
print(f"rate constant, mixed pair: {k_mixed*1e-21:.3e} cm3/s")
print(f"target-radius factor: {R_mixed/R_equal:.4f}")
print(f"mobility factor: {D_mixed/D_equal:.4f}")
print(f"RATIO mixed/equal, formula: {ratio:.4f}")
print(f"ratio from finite-volume solution: {numeric_mixed/numeric_equal:.4f}")
print(f"partner number density: {number_density:.1e} per cm3")
print(f"frequency with equals: {k_equal*1e-21*number_density:.3e} 1/s")
print(f"frequency with large ones: {k_mixed*1e-21*number_density:.3e} 1/s")
print(f"ratio at equal partner mass: {ratio/q**3:.3e}")
print("--- neglected effects, rough TiO2-in-water inputs ---")
print(f"time to transient excess 10%, equal: {wait_equal:.3e} s")
print(f"time to transient excess 10%, mixed: {wait_mixed:.3e} s")
print(f"velocity relaxation time without liquid inertia, large sphere: {inertia:.2e} s")
print(f"Hamaker constant (rough): {hamaker:.2f} eV")
print(f"W, attraction + hydrodynamics, equal: {W_equal:.2f}")
print(f"W, same, equal, other interpolation: {W_check:.2f}")
print(f"W, attraction + hydrodynamics, mixed: {W_mixed:.2f}")
print(f"ratio with attraction + interpolated hydrodynamics (rough): {ratio_forces:.1f}")
print(f"zeta potential (rough): {zeta*1e3:.0f} mV; salt: {salt*1e3:.0f} mmol/L")
print(f"relative permittivity: {eps_r:.1f}; Debye length: {debye:.2f} nm")
print(f"barrier with charge, equal pair: {barrier_equal:.3f} eV")
print(f"barrier with charge, mixed pair: {barrier_mixed:.3f} eV")
print(f"W with charge, equal pair: {Wc_equal:.1e}")
print(f"W with charge, mixed pair: {Wc_mixed:.1e}")
print(f"ratio with charge at this zeta, linearized potential (rough): {ratio_charged:.1e}")
print(f"densities, TiO2 / water: {density/1e3:.1f} / {density_water/1e3:.1f} g/cm3")
print(f"settling speed, large sphere: {fall[1]:.0f} nm/s")
print(f"settling speed, small sphere: {fall[0]:.1f} nm/s")
print(f"settling Peclet number, mixed pair: {peclet:.2f}")
print(f"mixed-rate gain from settling, small sphere taken as a point: {gain:.2f}")
print(f"shear rate matching Brownian, equal: {shear_equal:.0f} 1/s")
print(f"shear rate matching Brownian, mixed: {shear_mixed:.0f} 1/s")
print("finished without a failed check")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 287, in <module>
    assert abs(settling_gain(0.2) - 1.1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The settling solver divided the flux with flow by the no-flow flux from the same finite domain, which ends at 60 sphere radii. That outer boundary raises the no-flow flux by 1/59, but hardly affects the flux with flow, so the gain came out about 1.7% too low, enough to fail the weak-flow test. The flux is now divided by its known value for an isolated sphere in still liquid, which is 1 in the solver's units. The failed test keeps its target and tolerance, and three checks are added: the no-flow flux in the finite domain, a tighter test at weaker flow, and insensitivity of the example's gain to the domain size.

Diff:

```diff
@@ -253,5 +253,7 @@
 
 # ---------- settling: convective diffusion to the large sphere ----------
-def settling_gain(peclet, modes=20, n=400, outer=60.0):
+def settling_gain(peclet, outer=60.0, modes=20, n=400):
+    """Capture flux in units of the flux to an isolated sphere in still liquid.
+    The outer boundary is harmless when peclet * outer is large."""
     m, w = leg.leggauss(48)
     P = leg.legvander(m, modes - 1)
@@ -270,20 +272,20 @@
     edge = np.zeros(modes)
     edge[0] = -1.0                     # depletion at the absorbing surface
-    flux = []
-    for pe in (0.0, peclet):
-        op = (sparse.kron(D2 + D1, sparse.identity(modes))
-              - sparse.kron(sparse.identity(n), sparse.diags(ell * (ell + 1.0)))
-              - pe * sparse.kron(sparse.diags(radial) @ D1, A)
-              - pe * sparse.kron(sparse.diags(polar), B))
-        b = np.zeros(n * modes)
-        b[:modes] = ((1 / d**2 - 1 / (2 * d)) * edge
-                     + pe * radial[0] / (2 * d) * (A @ edge))
-        f = spsolve(op.tocsc(), -b)
-        flux.append((3 + 4 * f[0] - f[modes]) / (2 * d))
-    return flux[1] / flux[0]
-
-
+    op = (sparse.kron(D2 + D1, sparse.identity(modes))
+          - sparse.kron(sparse.identity(n), sparse.diags(ell * (ell + 1.0)))
+          - peclet * sparse.kron(sparse.diags(radial) @ D1, A)
+          - peclet * sparse.kron(sparse.diags(polar), B))
+    b = np.zeros(n * modes)
+    b[:modes] = ((1 / d**2 - 1 / (2 * d)) * edge
+                 + peclet * radial[0] / (2 * d) * (A @ edge))
+    f = spsolve(op.tocsc(), -b)
+    return (3 + 4 * f[0] - f[modes]) / (2 * d)
+
+
+# without flow the finite domain raises the flux by the factor 1/(1 - 1/outer)
+assert abs(settling_gain(0.0) - 60 / 59) < 1e-3
 # weak-flow law 1 + Pe/2; the next terms are of order Pe^2 log(Pe)
 assert abs(settling_gain(0.2) - 1.1) < 0.03
+assert abs(settling_gain(0.05, outer=600.0) - 1.025) < 0.005
 D_small, D_big = diffusion(a_small), diffusion(a_big)
 D_equal, D_mixed = 2 * D_small, D_small + D_big
@@ -293,4 +295,5 @@
 peclet = (fall[1] - fall[0]) * a_big / D_mixed
 gain = settling_gain(peclet)
+assert abs(settling_gain(peclet, outer=30.0) / gain - 1) < 5e-3
 
 # ---------- shear: straight-line flux into the contact sphere ----------
```

Output now:

```
small radius: 50 nm; large radius: 1000 nm
temperature: 298.15 K; kT: 0.02569 eV
viscosity (rough): 0.89 mPa s
size ratio q: 20
D of small sphere: 4.907e-08 cm2/s
D of large sphere: 2.454e-09 cm2/s
relative D, equal pair: 9.815e-08 cm2/s
relative D, mixed pair: 5.153e-08 cm2/s
contact distance, equal / mixed: 100 / 1050 nm
rate constant, equal pair: 1.233e-11 cm3/s
rate constant, mixed pair: 6.799e-11 cm3/s
target-radius factor: 10.5000
mobility factor: 0.5250
RATIO mixed/equal, formula: 5.5125
ratio from finite-volume solution: 5.5131
partner number density: 1.0e+08 per cm3
frequency with equals: 1.233e-03 1/s
frequency with large ones: 6.799e-03 1/s
ratio at equal partner mass: 6.891e-04
--- neglected effects, rough TiO2-in-water inputs ---
time to transient excess 10%, equal: 3.243e-02 s
time to transient excess 10%, mixed: 6.811e+00 s
velocity relaxation time without liquid inertia, large sphere: 1.05e-06 s
Hamaker constant (rough): 0.35 eV
W, attraction + hydrodynamics, equal: 1.23
W, same, equal, other interpolation: 1.34
W, attraction + hydrodynamics, mixed: 1.10
ratio with attraction + interpolated hydrodynamics (rough): 6.2
zeta potential (rough): 30 mV; salt: 1 mmol/L
relative permittivity: 78.5; Debye length: 9.62 nm
barrier with charge, equal pair: 0.400 eV
barrier with charge, mixed pair: 0.685 eV
W with charge, equal pair: 1.0e+06
W with charge, mixed pair: 8.3e+09
ratio with charge at this zeta, linearized potential (rough): 6.8e-04
densities, TiO2 / water: 4.2 / 1.0 g/cm3
settling speed, large sphere: 7836 nm/s
settling speed, small sphere: 19.6 nm/s
settling Peclet number, mixed pair: 1.52
mixed-rate gain from settling, small sphere taken as a point: 1.32
shear rate matching Brownian, equal: 9250 1/s
shear rate matching Brownian, mixed: 44 1/s
finished without a failed check
```
